# Why Blocking Transitions by Doping Can Strengthen the Graphene G Peak: test program

```python
# Result under test: the Raman G-peak amplitude of doped graphene is a coherent
# sum over vertical transitions E > 2 E_F. For a constant weight it is L/Omega,
#   L = ln[(x - Omega/2 + i g)/(x + Omega/2 + i g)],
#   x = E_laser - Omega/2 - 2 E_F,   g = amplitude half-width,
# so the intensity |L|^2 is centred at 2 E_F = E_laser - Omega/2, and this centre
# is a maximum at T = 0 only if g exceeds a threshold. A tight-binding response
# calculation with all second-order terms tests the claim without that weight.
# Energies in eV; lengths in the lattice part in units of the bond length.
import numpy as np
from scipy import constants as const
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.special import digamma, expit

HOPPING = 2.7
BOND_NM = 0.142
WAVENUMBER = 1585.0
GAMMA = 0.050
PHONON_DAMPING = 0.020
TEMPERATURE = 300.0
EV = const.e
kT = const.k * TEMPERATURE / EV
OMEGA = const.h * const.c * WAVENUMBER * 100 / EV
HALF = OMEGA / 2


def photon_energy(nanometre):
    return const.h * const.c / (nanometre * 1e-9) / EV


E_LASER = photon_energy(785.0)
MIDPOINT = E_LASER - HALF


# ---------- constant-weight model ----------
def log_amplitude(x, g):
    return np.log(x - HALF + 1j * g) - np.log(x + HALF + 1j * g)


def thermal_amplitude(x, g, kt):
    s = 4 * np.pi * kt
    return (digamma(0.5 + (g - 1j * (x - HALF)) / s)
            - digamma(0.5 + (g - 1j * (x + HALF)) / s))


def pathway(energy, g):
    return 1 / ((E_LASER - energy + 1j * g)
                * (E_LASER - OMEGA - energy + 1j * g))


# quadrature from the definition, with exponential maps for the long tails
t = np.linspace(-30, 30, 60001)
dt = t[1] - t[0]
for edge in (MIDPOINT - 0.3, MIDPOINT, MIDPOINT + 0.07):
    step = 0.1 * np.exp(t)
    direct = np.sum(pathway(edge + step, GAMMA) * step) * dt
    formula = log_amplitude(MIDPOINT - edge, GAMMA) / OMEGA
    assert abs(direct - formula) < 1e-6 * abs(formula)
    grid = MIDPOINT + 0.1 * np.sinh(t)
    allowed = expit((grid - edge) / (2 * kT))
    direct = np.sum(allowed * pathway(grid, GAMMA) * 0.1 * np.cosh(t)) * dt
    formula = thermal_amplitude(MIDPOINT - edge, GAMMA, kT) / OMEGA
    assert abs(direct - formula) < 1e-6 * abs(formula)

step = 0.1 * np.exp(t)
upper_half = np.sum(pathway(MIDPOINT + step, GAMMA) * step) * dt
lower_half = np.sum(pathway(MIDPOINT - step, GAMMA) * step) * dt
assert abs(upper_half + lower_half) < 1e-6 * abs(upper_half)
incoherent_up = np.sum(abs(pathway(MIDPOINT + step, GAMMA))**2 * step) * dt
incoherent_low = np.sum(abs(pathway(MIDPOINT - step, GAMMA))**2 * step) * dt
incoherent_left = incoherent_up / (incoherent_up + incoherent_low)

# splitting threshold at zero temperature
y_critical = brentq(lambda y: y - 2 * np.arctan(y), 1.0, 5.0)
gamma_critical = HALF / y_critical
x_fine = np.linspace(0, 3 * HALF, 30001)


def offset_of_maximum(g):
    return x_fine[np.argmax(abs(log_amplitude(x_fine, g))**2)]


assert offset_of_maximum(1.1 * gamma_critical) < 1e-3 * HALF
assert offset_of_maximum(0.9 * gamma_critical) > 0.05 * HALF
narrow = 0.010
narrow_offset = offset_of_maximum(narrow)
narrow_ratio = (abs(log_amplitude(narrow_offset, narrow))
                / abs(log_amplitude(0.0, narrow)))**2

thermal_curve = abs(thermal_amplitude(x_fine, GAMMA, kT))**2
assert np.argmax(thermal_curve) == 0
model_fwhm = 2 * x_fine[np.argmax(thermal_curve < thermal_curve[0] / 2)]
model_undoped = abs(log_amplitude(MIDPOINT, GAMMA))**2
model_gain = thermal_curve[0] / model_undoped
cold_peak = abs(log_amplitude(0.0, GAMMA))**2

# ---------- tight-binding lattice ----------
ROOT3 = np.sqrt(3.0)
BONDS = ((0.0, 1.0), (-ROOT3 / 2, -0.5), (ROOT3 / 2, -0.5))


def hop(kx, ky, nx=0, ny=0, strained=0):
    """Off-diagonal Hamiltonian element, differentiated nx, ny times in k and
    'strained' times in the relative sublattice displacement along y."""
    total = 0
    for dx, dy in BONDS:
        factor = complex(0, dx)**nx * complex(0, dy)**ny * (-dy)**strained
        total = total + HOPPING * factor * np.exp(1j * (kx * dx + ky * dy))
    return total


# doubly resonant weight on constant-energy contours around one valley
def contour_weight(energy):
    angle = np.arange(720) * 2 * np.pi / 720
    low, high = np.full(720, 1e-6), np.full(720, 0.5)
    k0 = -4 * np.pi / (3 * ROOT3)
    for _ in range(60):
        q = (low + high) / 2
        above = 2 * abs(hop(k0 + q * np.cos(angle), q * np.sin(angle))) > energy
        high, low = np.where(above, q, high), np.where(above, low, q)
    kx, ky = k0 + q * np.cos(angle), q * np.sin(angle)
    h = hop(kx, ky)
    back = np.conj(h) / abs(h)
    hx, hy = hop(kx, ky, 1, 0), hop(kx, ky, 0, 1)
    slope = 2 * (back * (np.cos(angle) * hx + np.sin(angle) * hy)).real
    shift = 2 * (back * hop(kx, ky, strained=1)).real
    return np.mean(q / slope * (back * hx).imag**2 * shift) * 2 * np.pi


def warping_law(energy):
    return 3 * np.pi / 16 * energy**2


weight_ratio_low = abs(contour_weight(0.3)) / warping_law(0.3)
weight_ratio_mid = abs(contour_weight(MIDPOINT)) / warping_law(MIDPOINT)
assert abs(weight_ratio_low - 1) < 0.02


# ---------- full second-order response, band basis (upper, lower) ----------
def commutator(a, b):
    d = a[0][1] * b[1][0] - b[0][1] * a[1][0]
    up = (a[0][0] - a[1][1]) * b[0][1] - (b[0][0] - b[1][1]) * a[0][1]
    down = (a[1][1] - a[0][0]) * b[1][0] - (b[1][1] - b[0][0]) * a[1][0]
    return ((d, up), (down, -d))


def add(*matrices):
    return tuple(tuple(sum(m[i][j] for m in matrices) for j in (0, 1))
                 for i in (0, 1))


def trace(a, b):
    return sum(a[i][j] * b[j][i] for i in (0, 1) for j in (0, 1))


def kernel(kx, ky, z_light, z_phonon, axis):
    """Current response, bilinear in light field and phonon, for one k with the
    lower band filled and the upper band empty."""
    h = hop(kx, ky)
    back, gap = np.conj(h) / abs(h), 2 * abs(h)

    def operator(order, strained):
        nx, ny = (order, 0) if axis == 0 else (0, order)
        m = back * hop(kx, ky, nx, ny, strained)
        return ((m.real, -1j * m.imag), (1j * m.imag, -m.real))

    def propagate(m, z):
        return ((m[0][0] / z, m[0][1] / (z - gap)),
                (m[1][0] / (z + gap), m[1][1] / z))

    filled = ((0.0, 0.0), (0.0, 1.0))
    v_i, v_u = operator(1, 0), operator(0, 1)
    v_ii, v_iu, v_iiu = operator(2, 0), operator(1, 1), operator(2, 1)
    rho_i = propagate(commutator(v_i, filled), z_light)
    rho_u = propagate(commutator(v_u, filled), z_phonon)
    source = add(commutator(v_u, rho_i), commutator(v_i, rho_u),
                 commutator(v_iu, filled))
    rho_iu = propagate(source, z_light + z_phonon)
    return (trace(v_i, rho_iu) + trace(v_ii, rho_u) + trace(v_iu, rho_i)
            + trace(v_iiu, filled))


# slow-phonon limit against a finite difference of the linear response
def linear_response(kx, ky, z, displacement):
    def strained_hop(nx):
        return hop(kx, ky, nx) + displacement * hop(kx, ky, nx, strained=1)
    h = strained_hop(0)
    back, gap = np.conj(h) / abs(h), 2 * abs(h)
    return ((back * strained_hop(1)).imag**2 * (1 / (z - gap) - 1 / (z + gap))
            - (back * strained_hop(2)).real)


rng = np.random.default_rng(3)
kx_test, ky_test = rng.uniform(-2, 2, (2, 60))
z_test = E_LASER + 0.05j
du = 1e-5
difference = (linear_response(kx_test, ky_test, z_test, du)
              - linear_response(kx_test, ky_test, z_test, -du)) / (2 * du)
slow = kernel(kx_test, ky_test, z_test, 1e-9j, 0)
slow_error = np.max(abs(slow - difference)) / np.max(abs(slow))
assert slow_error < 1e-5


class Response:
    """Zone sum; the mesh size is no multiple of 3, so it avoids the Dirac
    points; the mirror x -> -x swaps the two mesh indices."""

    def __init__(self, laser, mesh, axis=0):
        i, j = np.triu_indices(mesh)
        multiplicity = np.where(i == j, 1.0, 2.0) / mesh**2
        kx = 2 * np.pi / ROOT3 * (i - j) / mesh
        ky = 2 * np.pi / 3 * (i + j) / mesh
        z_light = laser + 1j * (GAMMA - PHONON_DAMPING / 2)
        z_phonon = -OMEGA + 1j * PHONON_DAMPING
        self.total, energies, parts = 0, [], []
        for c in np.array_split(np.arange(len(i)), 12):
            value = multiplicity[c] * kernel(kx[c], ky[c], z_light,
                                             z_phonon, axis)
            self.total += value.sum()
            band = abs(hop(kx[c], ky[c]))
            keep = band < 2.0
            energies.append(band[keep])
            parts.append(value[keep])
        self.band = np.concatenate(energies)
        self.part = np.concatenate(parts)

    def amplitude(self, fermi):
        blocked = (expit((fermi - self.band) / kT)
                   + expit((-fermi - self.band) / kT))
        return self.total - np.sum(self.part * blocked)


def peak_of(response, laser):
    centre = laser - HALF
    edges = np.linspace(centre - 0.6, centre + 0.5, 56)
    curve = CubicSpline(edges, [abs(response.amplitude(e / 2))**2
                                for e in edges])
    fine = np.linspace(edges[0], edges[-1], 11001)
    values = curve(fine)
    best = np.argmax(values)
    return fine[best], values[best], fine, values


MESH = 1201
full = Response(E_LASER, MESH)
peak_edge, peak_value, fine, values = peak_of(full, E_LASER)
undoped = full.amplitude(0.0)
doped = full.amplitude(peak_edge / 2)
full_gain = peak_value / abs(undoped)**2
mid_gain = abs(full.amplitude(MIDPOINT / 2))**2 / abs(undoped)**2
blocked_part = undoped - doped
interference = ((np.conj(blocked_part) * doped).real
                / abs(blocked_part * doped))
assert E_LASER - OMEGA < peak_edge < E_LASER
assert full_gain > 1.5
assert interference < 0

# symmetry of the E2g Raman tensor and convergence of the zone sum
other_axis = Response(E_LASER, MESH, axis=1)
for fermi in (0.0, peak_edge / 2):
    a, b = full.amplitude(fermi), other_axis.amplitude(fermi)
    assert abs(a + b) < 1e-6 * abs(a)
coarse = Response(E_LASER, 1099)
mesh_error = max(abs(abs(coarse.amplitude(f) / full.amplitude(f))**2 - 1)
                 for f in (0.0, peak_edge / 2))
assert mesh_error < 0.02

# a second laser: the peak has to follow the laser energy
E_SECOND = photon_energy(633.0)
second = Response(E_SECOND, MESH)
second_edge, second_value, _, _ = peak_of(second, E_SECOND)
second_gain = second_value / abs(second.amplitude(0.0))**2
assert E_SECOND - OMEGA < second_edge < E_SECOND

# uneven doping: Gaussian spread of E_F, intensities averaged
SPREAD = 0.050
spread_weight = np.exp(-0.5 * ((fine - peak_edge) / (2 * SPREAD))**2)
spread_gain = (np.sum(spread_weight * values) / np.sum(spread_weight)
               / abs(undoped)**2)

# gate charge and field
fermi_energy = peak_edge / 2
hbar_v = 1.5 * HOPPING * BOND_NM
density_cm2 = (fermi_energy / hbar_v)**2 / np.pi * 1e14
charge = density_cm2 * const.e * 1e6
OXIDE_PERMITTIVITY = 3.9
field = (density_cm2 * 1e4 * const.e
         / (const.epsilon_0 * OXIDE_PERMITTIVITY) * 1e-8)
chemical_shift = np.pi**2 / 6 * kT**2 / fermi_energy

print("INPUTS")
print(f"hopping {HOPPING:.2f} eV, bond {BOND_NM:.3f} nm")
print(f"laser 785 nm: E_L = {E_LASER:.4f} eV")
print(f"phonon {WAVENUMBER:.0f} cm^-1: Omega = {OMEGA:.4f} eV")
print(f"amplitude half-width gamma = {GAMMA*1e3:.0f} meV")
print(f"phonon damping in full response = {PHONON_DAMPING*1e3:.0f} meV")
print(f"temperature {TEMPERATURE:.0f} K, kT = {kT*1e3:.2f} meV")
print("CONSTANT-WEIGHT MODEL")
print(f"midpoint E_L - Omega/2 = {MIDPOINT:.4f} eV")
print(f"upper half of amplitude = {upper_half:.3f} 1/eV")
print(f"lower half of amplitude = {lower_half:.3f} 1/eV")
print(f"incoherent sum left at midpoint = {incoherent_left:.3f}")
print(f"threshold Omega/(2 gamma) = {y_critical:.4f}")
print(f"threshold gamma/Omega = {gamma_critical/OMEGA:.4f}")
print(f"threshold gamma = {gamma_critical*1e3:.1f} meV")
print(f"gamma 10 meV, T=0: maxima at midpoint +- {narrow_offset*1e3:.1f} meV")
print(f"  their height over midpoint = {narrow_ratio:.3f}")
print(f"|L|^2 at midpoint, T=0: {cold_peak:.3f}")
print(f"|L|^2 at midpoint, 300 K: {thermal_curve[0]:.3f}")
print(f"width (FWHM in 2E_F), 300 K = {model_fwhm:.3f} eV")
print(f"|L|^2 undoped, T=0: {model_undoped:.5f}")
print(f"model gain over undoped = {model_gain:.0f}")
print("TIGHT-BINDING WEIGHT / WARPING LAW")
print(f"at 0.3 eV: {weight_ratio_low:.4f}")
print(f"at midpoint: {weight_ratio_mid:.4f}")
print("FULL RESPONSE, 300 K")
print(f"peak at 2E_F = {peak_edge:.3f} eV")
print(f"shift from midpoint = {(peak_edge-MIDPOINT)*1e3:.0f} meV")
print(f"gain at peak over undoped = {full_gain:.2f}")
print(f"gain at midpoint over undoped = {mid_gain:.2f}")
print(f"|blocked part|/|undoped sum| = {abs(blocked_part/undoped):.2f}")
print(f"|surviving part|/|undoped sum| = {abs(doped/undoped):.2f}")
print(f"cosine between the two parts = {interference:.3f}")
print(f"slow-phonon check, relative error = {slow_error:.1e}")
print(f"mesh change of intensity = {mesh_error:.1e}")
print(f"laser 633 nm: E_L = {E_SECOND:.4f} eV")
print(f"  midpoint = {E_SECOND-HALF:.4f} eV, peak = {second_edge:.3f} eV")
print(f"  gain over undoped = {second_gain:.2f}")
print("NEGLECTED EFFECTS AND GATE")
print(f"gain with E_F spread {SPREAD*1e3:.0f} meV = {spread_gain:.2f}")
print(f"thermal shift of chemical potential = {chemical_shift*1e3:.2f} meV")
print(f"E_F at peak = {fermi_energy:.3f} eV")
print(f"hbar v = {hbar_v:.3f} eV nm")
print(f"carrier density = {density_cm2:.2e} cm^-2")
print(f"sheet charge = {charge:.2f} uC/cm2")
print(f"field in oxide (permittivity {OXIDE_PERMITTIVITY}) = {field:.1f} MV/cm")
print("no test failed")
```

It prints:

```
INPUTS
hopping 2.70 eV, bond 0.142 nm
laser 785 nm: E_L = 1.5794 eV
phonon 1585 cm^-1: Omega = 0.1965 eV
amplitude half-width gamma = 50 meV
phonon damping in full response = 20 meV
temperature 300 K, kT = 25.85 meV
CONSTANT-WEIGHT MODEL
midpoint E_L - Omega/2 = 1.4812 eV
upper half of amplitude = -0.000+11.196j 1/eV
lower half of amplitude = -0.000-11.196j 1/eV
incoherent sum left at midpoint = 0.500
threshold Omega/(2 gamma) = 2.3311
threshold gamma/Omega = 0.2145
threshold gamma = 42.2 meV
gamma 10 meV, T=0: maxima at midpoint +- 91.3 meV
  their height over midpoint = 1.397
|L|^2 at midpoint, T=0: 4.841
|L|^2 at midpoint, 300 K: 2.735
width (FWHM in 2E_F), 300 K = 0.348 eV
|L|^2 undoped, T=0: 0.01763
model gain over undoped = 155
TIGHT-BINDING WEIGHT / WARPING LAW
at 0.3 eV: 1.0014
at midpoint: 1.0352
FULL RESPONSE, 300 K
peak at 2E_F = 1.523 eV
shift from midpoint = 42 meV
gain at peak over undoped = 4.45
gain at midpoint over undoped = 4.27
|blocked part|/|undoped sum| = 1.35
|surviving part|/|undoped sum| = 2.11
cosine between the two parts = -0.925
slow-phonon check, relative error = 1.1e-09
mesh change of intensity = 1.8e-04
laser 633 nm: E_L = 1.9587 eV
  midpoint = 1.8604 eV, peak = 1.904 eV
  gain over undoped = 6.08
NEGLECTED EFFECTS AND GATE
gain with E_F spread 50 meV = 3.69
thermal shift of chemical potential = 1.44 meV
E_F at peak = 0.761 eV
hbar v = 0.575 eV nm
carrier density = 5.58e+13 cm^-2
sheet charge = 8.94 uC/cm2
field in oxide (permittivity 3.9) = 25.9 MV/cm
no test failed
```
